# Interface Roughness at a Hard Wall: Matrix Element, Mean Force and Mobility, part 2

Electrons are held against a rough interface by a smooth potential energy $V(z)$. The interface is a hard wall at which the wavefunction vanishes. The flat wall lies at $z=0$ with the electrons in $z>0$; the rough wall lies at $z=\Delta(\mathbf r)$, where $\mathbf r=(x,y)$ runs along the interface. The aim is to find the mean confining field and the mobility limited by roughness.

The effective mass is $m_z$ across the layer and $m_p$ along it, with $c_p=\hbar^2/2m_p$. The elementary charge is $e>0$, and $A$ is the area. The subband functions $\psi_n(z)$ are real and normalized, with $\psi_n(0)=0$, and the energies are $E_{n\mathbf k}=E_n+c_pk^2$. In each subband $n$, part (b) found

$$\frac{\hbar^2}{2m_z}\,|\psi_n'(0)|^2=\left\langle n\left|\frac{dV}{dz}\right|n\right\rangle\equiv eF_{\rm eff},$$

where $F_{\rm eff}$ is the mean confining field in that subband. For scattering from $\mathbf k$ to $\mathbf k'=\mathbf k+\mathbf q$ within the lowest subband, the matrix element to first order in $\Delta$ is

$$M=\frac{\Delta_{\mathbf q}}{A}G,\qquad G=\frac{\hbar^2}{2m_z}|\psi_0'(0)|^2=\left\langle0\left|\frac{dV}{dz}\right|0\right\rangle=eF_{\rm eff},$$

with $\Delta_{\mathbf q}=\int d^2r\,\Delta(\mathbf r)e^{-i\mathbf q\cdot\mathbf r}$. Only the lowest subband is occupied, and scattering to higher subbands is left out.

Three earlier points are referred to below. The polynomial basis of part (b) consists of combinations of Legendre polynomials that vanish at the wall and at $z=25$ nm. In part (c), the coordinate $s=z-\Delta(\mathbf r)$, which makes the wall flat, produced a second-order term $|\nabla\Delta|^2\partial_s^2f$ in $\nabla^2\Psi$, where $\Psi(\mathbf r,z)=f(\mathbf r,s)$. Part (d) compared first-order level splittings with a two-dimensional solution for a corrugated wall of amplitude $0.02$ nm, and the differences were below $0.1\%$.

Part (e) now treats the mean field of a charged layer.

**Question.** Find $F_{\rm eff}$ for a uniform field, and for a layer confined by its own Hartree field together with the field of a depletion charge.

**Solution.** In a uniform field $F$, $V=eFz$ and $dV/dz=eF$ at every point. The average is $eF$ in every subband, so all levels have the same wall slope, $|\psi_n'(0)|^2=2m_zeF/\hbar^2$.

For the Hartree layer let $n$ be the electron density per area, $\rho(z)=\psi_0^2(z)$ the normalized profile and $\varepsilon$ the permittivity. A fixed negative charge $-eN_d$ per area lies mostly far beyond the electrons, so its amount inside the electron layer is neglected. The field vanishes deep in the material, beyond all this charge. Gauss's law, integrated from there back to $z$, gives

$$F(z)=\frac e\varepsilon\left[N_d+nP(z)\right],\qquad P(z)=\int_z^\infty\rho(z')\,dz'.$$

The field points away from the wall and pushes electrons towards it, so $dV/dz=eF(z)$. Its average needs $\int\rho P\,dz$. Since $P'=-\rho$, $P(0)=1$ and $P(\infty)=0$,

$$\int_0^\infty\rho P\,dz=-\int_0^\infty P'P\,dz=\frac{P(0)^2-P(\infty)^2}{2}=\frac12 .$$

Hence

$$eF_{\rm eff}=\frac{e^2}{\varepsilon}\left(N_d+\frac n2\right),$$

whatever the shape of $\rho$. The field at the interface is larger, $F(0)=e(N_d+n)/\varepsilon$. The factor one half expresses the fact that an electron feels, on average, half of the layer beyond it.

This formula describes the force in the unperturbed layer. A displaced wall also displaces the electron charge and so alters $V$. That induced change is not part of $M$ here. Exchange, correlation and image forces are also left out.

### (f) The scattering rate and the mobility

**Question.** The roughness has zero mean and the autocorrelation

$$\langle\Delta(\mathbf r)\Delta(\mathbf r')\rangle=\Delta_0^2\,e^{-|\mathbf r-\mathbf r'|^2/\Lambda^2}.$$

Find the transport lifetime and the mobility at zero temperature, without screening, in the Born approximation.

**Solution.** The mean square Fourier amplitude is $\langle|\Delta_{\mathbf q}|^2\rangle=A\,S(q)$, where $S$ is the transform of the autocorrelation. For each Cartesian direction, completing the square gives

$$-\frac{X^2}{\Lambda^2}-iq_xX=-\frac{(X+iq_x\Lambda^2/2)^2}{\Lambda^2}-\frac{q_x^2\Lambda^2}{4},$$

and the Gaussian integral over $X$ is $\sqrt\pi\,\Lambda$. The two directions together give

$$S(q)=\pi\Delta_0^2\Lambda^2e^{-q^2\Lambda^2/4}.$$

The golden rule gives the rate from $\mathbf k$ to $\mathbf k'$ as

$$W=\frac{2\pi}{\hbar}\frac{G^2S(q)}{A}\,\delta(E_{\mathbf k'}-E_{\mathbf k}).$$

Roughness is taken to leave spin and valley unchanged. The sum over final states is therefore $A(2\pi)^{-2}\int k'dk'\,d\theta$, where $\theta$ is the scattering angle. With $k'dk'=(m_p/\hbar^2)\,dE'$, the rate per unit angle is

$$w(\theta)=\frac{2\pi}{\hbar}\,\frac1{4\pi^2}\,\frac{m_p}{\hbar^2}\,G^2S(q)=\frac{m_pG^2}{2\pi\hbar^3}S(q),\qquad q=2k\sin\frac\theta2 .$$

The Boltzmann equation connects this rate with the mobility. Let a weak electric field $F_x$ act along $x$, and let $\alpha$ be the angle between $\mathbf k$ and $x$. Write the distribution as $f=f_0+(-\partial f_0/\partial E)\,g(\alpha)$, where $f_0$ is the equilibrium distribution. The force is $-eF_x$, so the drift contributes $eF_xv\cos\alpha\,\partial f_0/\partial E$ to $\partial f/\partial t$, where $v$ is the speed. In the steady state drift and collisions sum to zero:

$$\int_0^{2\pi}w(\theta)\left[g(\alpha)-g(\alpha+\theta)\right]d\theta=-eF_xv\cos\alpha .$$

Try $g=-eF_x\tau v\cos\alpha$. In $\cos(\alpha+\theta)=\cos\alpha\cos\theta-\sin\alpha\sin\theta$ the second term integrates to zero, because $w$ is even in $\theta$. The trial form is a solution if

$$\frac1\tau=\int_0^{2\pi}w(\theta)(1-\cos\theta)\,d\theta .$$

The density of states per area, $N_0$, is independent of energy in two dimensions, so at zero temperature $n=N_0E_F$. Here $E_F=m_pv_F^2/2$ is the Fermi energy measured from the subband edge. The drift velocity is the sum of $v\cos\alpha$ over the distribution, divided by $n$:

$$v_d=\frac{N_0}{n}\left(-eF_x\tau\right)v_F^2\,\overline{\cos^2\alpha}=-\frac{eF_x\tau v_F^2}{2E_F}=-\frac{e\tau}{m_p}F_x .$$

The mobility, defined as a positive number, is thus $\mu=e\tau/m_p$.

For the angular integral put $x=k_F^2\Lambda^2/2$, where $k_F$ is the Fermi wavenumber. Since $\sin^2(\theta/2)=(1-\cos\theta)/2$, the exponent is $q^2\Lambda^2/4=x(1-\cos\theta)$. The modified Bessel functions obey

$$I_0(x)=\frac1{2\pi}\int_0^{2\pi}e^{x\cos\theta}d\theta,\qquad I_1(x)=\frac1{2\pi}\int_0^{2\pi}\cos\theta\,e^{x\cos\theta}d\theta,$$

so

$$\int_0^{2\pi}(1-\cos\theta)e^{-x(1-\cos\theta)}d\theta=2\pi B(x),\qquad B(x)=e^{-x}\left[I_0(x)-I_1(x)\right].$$

Collecting the factors gives

$$\frac1\tau=\frac{m_pG^2}{2\pi\hbar^3}\,\pi\Delta_0^2\Lambda^2\,2\pi B=\frac{\pi m_p\Delta_0^2\Lambda^2G^2}{\hbar^3}B(x),$$

and, with $G=eF_{\rm eff}$,

$$\mu=\frac{\hbar^3}{\pi e\,m_p^2\Delta_0^2\Lambda^2F_{\rm eff}^2B(x)} .$$

For $x\ll1$, $B\to1$ and the mobility falls as $\Lambda^{-2}$. For $x\gg1$ small angles dominate. Then

$$2\pi B\approx\int_{-\infty}^{\infty}\frac{\theta^2}{2}e^{-x\theta^2/2}d\theta=\sqrt{\frac\pi2}\,x^{-3/2},$$

and $\mu\propto k_F^3\Lambda/F_{\rm eff}^2$. A long correlation length now helps, because smooth roughness deflects electrons through small angles.

### (g) When the inverse-square law holds

**Question.** State what must be held fixed for $\mu\propto F_{\rm eff}^{-2}$. Find how screening and a change of electron density affect the law.

**Solution.** In the formula of part (f) the field appears explicitly as $F_{\rm eff}^{-2}$. The density enters through $B(x)$, since

$$k_F^2=\frac{4\pi n}{g},$$

where $g$ is the total spin and valley degeneracy. The inverse-square law therefore holds without screening when $n$, the masses and the roughness are fixed, and roughness is the one source of scattering. The field can be changed in this way by changing $N_d$.

Still without screening, let $n$ be raised at fixed $N_d$. The mean field and $k_F$ both grow. The integrand $(1-\cos\theta)e^{-x(1-\cos\theta)}$ decreases with $x$, so $B$ decreases as well. The product $\mu F_{\rm eff}^2$ then rises, so the mobility does not fall as steeply as the inverse square of the field. It can even increase: for $x\gg1$ and $N_d>n$ the factor $k_F^3\propto n^{3/2}$ grows faster than $F_{\rm eff}^2$.

For screening, let $U(q)$ be the screened matrix element. At zero temperature the static response of the two-dimensional gas changes its density by $-N_0U$ for $q\le2k_F$, which covers all elastic scattering. The induced charge is assumed to keep the profile $\rho(z)$ of the lowest subband. The Coulomb energy between two charge sheets in a medium of uniform permittivity is $e^2e^{-q|z-z'|}/(2\varepsilon q)$ for wavenumber $q$. Averaging it over the layer gives $e^2H(q)/(2\varepsilon q)$, with

$$H(q)=\int_0^\infty\!\!\int_0^\infty\rho(z)\rho(z')e^{-q|z-z'|}\,dz\,dz'.$$

Self-consistency requires

$$U=M-N_0\frac{e^2H}{2\varepsilon q}U .$$

With $N_0=gm_p/(2\pi\hbar^2)$ this gives

$$U=\frac{M}{1+q_sH(q)/q},\qquad q_s=\frac{e^2N_0}{2\varepsilon}=\frac{g\,m_pe^2}{4\pi\varepsilon\hbar^2}.$$

For a layer much thinner than $1/q$, $H=1$. The denominator then contains no confining field. Screening raises the mobility and alters its dependence on density, but at fixed density the inverse-square law remains. For $q\ll q_s$ the screened element is about $Mq/q_s$, so the rate carries an extra factor $k_F^2$. At small $x$ this outweighs the decrease of the angular factor, and raising $n$ then makes the mobility fall more steeply than the inverse square of the field, opposite to the unscreened case. For a layer of finite thickness, a stronger field that compresses the electrons reduces the distances $|z-z'|$ and raises $H$. Screening becomes stronger, which offsets part of the loss of mobility.

To measure such departures, define the exponent between two fields as

$$p=\frac{\ln(\mu_2/\mu_1)}{\ln(F_2/F_1)} .$$

The inverse-square law corresponds to $p=-2$.

### (h) A worked example

**Question.** Take $m_z=0.9$ and $m_p=0.2$ electron masses, relative permittivity $12$ on both sides of the wall and $g=4$. Let $n=3\times10^{12}$ cm$^{-2}$, $N_d=1\times10^{12}$ cm$^{-2}$, $\Delta_0=0.3$ nm and $\Lambda=2$ nm, at zero temperature. Find the mobility and its dependence on the field.

**Solution.** These are round model parameters. The Schrödinger equation and the Hartree potential of part (e) were iterated to self-consistency in the polynomial basis of part (b). The solution has $|\psi_0'(0)|^2=0.89051$ nm$^{-3}$, and $\hbar^2/2m_z=0.042333$ eV nm$^2$. The wall slope therefore gives

$$G=0.042333\times0.89051=0.03770\ \text{eV/nm}=37.70\ \text{meV/nm}.$$

The charge formula $e^2(N_d+n/2)/\varepsilon$ also gives $37.70$ meV/nm, so $F_{\rm eff}=3.77\times10^7$ V/m. The field at the interface is $6.03\times10^7$ V/m, larger by the factor $(1+3)/(1+1.5)=1.6$. Using it in place of the mean field would make the mobility too small by a factor $1.6^2=2.56$.

In nanometre units $n=0.03$ nm$^{-2}$, and

$$k_F=\sqrt{\frac{4\pi\times0.03}{4}}=0.307\ \text{nm}^{-1},\qquad x=\frac{0.307^2\times2^2}{2}=0.188 .$$

The Bessel factor is $B=0.757$. The Fermi energy is $17.95$ meV and the next subband lies $47.16$ meV above the lowest, so one subband is occupied.

The in-plane constant is $c_p=0.04233\times0.9/0.2=0.1905$ eV nm$^2$, which gives $m_p/\hbar^2=1/(2c_p)=2.625$ eV$^{-1}$ nm$^{-2}$. The energy $\hbar/\tau$ that belongs to the transport lifetime is then

$$\frac\hbar\tau=\pi\times0.3^2\times2^2\times0.03770^2\times0.757\times2.625=3.19\times10^{-3}\ \text{eV}.$$

This corresponds to $\tau=0.206$ ps and

$$\mu=\frac{e\tau}{m_p}=1.81\times10^3\ \text{cm}^2/(\text{V s})=0.181\ \text{m}^2/(\text{V s}).$$

The ratio $E_F\tau/\hbar=5.6$ exceeds one, as a description by separate scattering events requires, but not by a wide margin. Another estimate compares the energy shift $G\Delta_0=11.3$ meV with the kinetic energy of localization on the scale of one bump, $c_p/\Lambda^2=47.6$ meV. Their ratio is $0.24$. Both estimates concern the first-order element alone. They do not cover terms of second order in $\Delta$, such as the term in $|\nabla\Delta|^2$ of part (c), and the comparison in part (d) used a much smaller height. The Born approximation is a reasonable first estimate here, but higher orders need not be negligible.

Now raise $N_d$ to $3\times10^{12}$ cm$^{-2}$ at fixed $n$. The mean field grows by $(3+1.5)/(1+1.5)=1.8$, to $6.79\times10^7$ V/m. With $q_s=1.26$ nm$^{-1}$ and the angular integral done by quadrature, the mobilities in cm$^2$/(V s) are:

| Screening | Lower field | Higher field | $p$ |
|---|---:|---:|---:|
| none | 1812 | 559 | −2.00 |
| thin layer, $H=1$ | 21 595 | 6665 | −2.00 |
| full $H(q)$ | 12 364 | 4241 | −1.82 |

In the first two rows the mobility falls by $1.8^2=3.24$. The unscreened entry at the higher field is a formal Born value: there $E_F\tau/\hbar=5.6/3.24=1.7$, and $G\Delta_0=1.8\times11.3=20$ meV exceeds the Fermi energy, so corrections to it are larger than at the lower field. In the third row it falls by $12\,364/4241=2.92$. The density and the roughness are the same in all these cases, so the departure from $-2$ comes from the change of $H$ with the field.

Screening has a large effect on the mobility itself. In elastic scattering $q$ does not exceed $2k_F=0.614$ nm$^{-1}$. For a thin layer the screening denominator is therefore at least $1+1.26/0.614=3.05$, and each contribution to the rate falls by at least $3.05^2=9.3$. The increase from $1812$ to $21\,595$, a factor of $11.9$, is consistent with this bound. The finite thickness weakens the screening and reduces the gain to a factor of $6.8$.

Finally, keep $N_d=1\times10^{12}$ cm$^{-2}$ and raise $n$ from $2\times10^{12}$ to $4\times10^{12}$ cm$^{-2}$. The mean field grows by $(1+2)/(1+1)=1.5$. The unscreened mobility falls from $2583$ to $1378$ cm$^2$/(V s), and

$$p=\frac{\ln(1378/2583)}{\ln1.5}=-1.55 .$$

The matrix element still follows the mean force in this sweep. The exponent differs because the Fermi wavenumber has changed too, which lowers $B$. With thin-layer screening the same sweep gives $p\approx-2.7$, because a larger $k_F$ also weakens the screening. An exponent measured by changing the electron density therefore does not by itself test the inverse-square law at fixed density.

Numerical values quoted here were computed with a short program.
